# When classical trajectories suffice for 1 keV boron ions in silicon: a numerical check

```python
"""
Result under test: a 1 keV boron ion has a de Broglie wavelength
lambda = h/sqrt(2 M1 E) near 0.003 angstrom, far below the B-Si screening
length a near 0.14 angstrom. A classical deflection theta(b) is meaningful
for one localized packet when it exceeds sqrt(lambdabar*|dtheta/db|), the
leading-order least angular spread of a packet whose free waist lies at the atom.
M1, M2: ion and target masses; E: laboratory energy; b: impact parameter;
lambdabar = hbar/(mu v) for relative motion, mu = reduced mass;
theta: centre-of-mass deflection; w: rms transverse width of a wave packet.
Printed lengths are in angstrom and printed energies in eV; some intermediate
steps use SI or atomic units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from pyscf import gto, scf

Z1, Z2 = 5, 14
M1, M2 = 11.0, 28.0                      # mass numbers used as masses in u
E = 1000.0
ANG = 1e-10
bohr = const.physical_constants["Bohr radius"][0] / ANG
coulomb = const.e / (4 * np.pi * const.epsilon_0) / ANG   # e^2/(4 pi eps0), eV angstrom

# ---------- wavelength ----------
mass_kg = M1 * const.atomic_mass
momentum = np.sqrt(2 * mass_kg * E * const.e)
speed = momentum / mass_kg
lam = const.h / momentum / ANG
lam_rel = lam * (1 + M1 / M2)
lbar = lam_rel / (2 * np.pi)
E_cm = E * M2 / (M1 + M2)

# kinetic energy of a wave of this length, by finite differences
lam_m = lam * ANG
step = 1e-3 * lam_m
x0 = 0.1 * lam_m
wave = np.cos(2 * np.pi * np.array([x0 - step, x0, x0 + step]) / lam_m)
second = (wave[0] - 2 * wave[1] + wave[2]) / step**2
E_wave = -const.hbar**2 / (2 * mass_kg) * second / wave[1] / const.e
assert abs(E_wave / E - 1) < 1e-5
# relative wavelength from the reduced mass itself
mu_kg = M1 * M2 / (M1 + M2) * const.atomic_mass
assert abs(const.h / (mu_kg * speed) / ANG / lam_rel - 1) < 1e-10
# relativistic momentum changes nothing visible
rest = mass_kg * const.c**2
kin = E * const.e
p_relativistic = np.sqrt(kin**2 + 2 * kin * rest) / const.c
assert abs(p_relativistic / momentum - 1) < 1e-6

# ---------- screening length ----------
tf_factor = 0.5 * (3 * np.pi / 4) ** (2 / 3)
a = tf_factor * bohr / (Z1**0.23 + Z2**0.23)
a_lindhard = tf_factor * bohr / np.sqrt(Z1**(2 / 3) + Z2**(2 / 3))
a_firsov = tf_factor * bohr / (np.sqrt(Z1) + np.sqrt(Z2)) ** (2 / 3)


def make_pair(distance):
    return gto.M(atom=[["B", (0, 0, 0)], ["Si", (0, 0, distance)]],
                 basis="cc-pvdz", spin=1, unit="Angstrom", verbose=0)


pair = make_pair(1.0)
density = np.asarray(scf.hf.init_guess_by_atom(pair))
if density.ndim == 3:
    density = density.sum(axis=0)
slices = pair.aoslice_by_atom()
nsh_b, nao_b = int(slices[0][1]), int(slices[0][3])
d_b, d_si = density[:nao_b, :nao_b], density[nao_b:, nao_b:]
overlap = pair.intor("int1e_ovlp")
assert abs(np.sum(d_b * overlap[:nao_b, :nao_b]) - Z1) < 1e-5
assert abs(np.sum(d_si * overlap[nao_b:, nao_b:]) - Z2) < 1e-5


def frozen_ratio(distance):
    """Electrostatic repulsion of frozen atoms over bare nuclear repulsion."""
    mol = make_pair(distance)
    with mol.with_rinv_origin(mol.atom_coord(1)):
        at_si = mol.intor("int1e_rinv")[:nao_b, :nao_b]
    with mol.with_rinv_origin(mol.atom_coord(0)):
        at_b = mol.intor("int1e_rinv")[nao_b:, nao_b:]
    n = mol.nbas
    eri = mol.intor("int2e", shls_slice=(0, nsh_b, 0, nsh_b, nsh_b, n, nsh_b, n))
    repulsion = np.einsum("ijkl,ij,kl->", eri, d_b, d_si, optimize=True)
    bare = Z1 * Z2 * bohr / distance
    total = bare - Z2 * np.sum(d_b * at_si) - Z1 * np.sum(d_si * at_b) + repulsion
    return total / bare


r_efold = brentq(lambda r: frozen_ratio(r) - np.exp(-1), 0.04, 0.5, xtol=1e-5)
# a is a scale, not a sharp radius: agreement within a factor 1.5 is the claim
assert 1 / 1.5 < r_efold / a < 1.5

# ---------- classical collision in the universal screened potential ----------
amps = np.array([0.18175, 0.50986, 0.28022, 0.02817])
rates = np.array([3.19980, 0.94229, 0.40290, 0.20162])


def screening(r):
    return sum(c * np.exp(-q * r / a) for c, q in zip(amps, rates))


def potential(r):
    return Z1 * Z2 * coulomb / r * screening(r)


def force(r):
    slope = sum(c * q / a * np.exp(-q * r / a) for c, q in zip(amps, rates))
    return Z1 * Z2 * coulomb * (screening(r) / r**2 + slope / r)


nodes, weights = np.polynomial.legendre.leggauss(120)
angle_nodes = (nodes + 1) * np.pi / 4
angle_weights = weights * np.pi / 4


def deflection(b):
    def radial(r):
        return 1 - potential(r) / E_cm - (b / r) ** 2
    r_min = brentq(radial, 1e-3, b + 5, xtol=1e-14, rtol=1e-14)
    r = r_min / np.sin(angle_nodes)
    integral = np.sum(angle_weights * np.cos(angle_nodes) / np.sqrt(radial(r)))
    return np.pi - 2 * b / r_min * integral


def slope_of_deflection(b, h=0.005):
    return (deflection(b + h) - deflection(b - h)) / (2 * h)


max_fraction = 4 * M1 * M2 / (M1 + M2) ** 2


def transfer(theta):
    return max_fraction * E * np.sin(theta / 2) ** 2


def newton(t, y):
    dx, dz = y[0] - y[2], y[1] - y[3]
    r = np.hypot(dx, dz)
    fx, fz = force(r) * dx / r, force(r) * dz / r
    return [y[4], y[5], y[6], y[7], fx / M1, fz / M1, -fx / M2, -fz / M2]


v_scaled = np.sqrt(2 * E / M1)
orbit = solve_ivp(newton, (0, 22 / v_scaled), [a, -10, 0, 0, 0, v_scaled, 0, 0],
                  method="DOP853", rtol=1e-10, atol=1e-11)
final = orbit.y[:, -1]
# state order: x1 z1 x2 z2 vx1 vz1 vx2 vz2
T_newton = 0.5 * M2 * (final[6] ** 2 + final[7] ** 2)
theta_newton = np.arctan2(final[4] - final[6], final[5] - final[7])
theta_a = deflection(a)
T_a = transfer(theta_a)
assert abs(theta_newton - theta_a) < 1e-4
assert abs(T_newton / T_a - 1) < 1e-4

# ---------- wave packet in a gentle collision ----------
b_soft = 1.0
theta_soft = deflection(b_soft)
slope_soft = abs(slope_of_deflection(b_soft))
w_best = np.sqrt(lbar / (2 * slope_soft))
spread_min = np.sqrt(lbar * slope_soft)


def packet_angles(w, half_path=4.0, n_steps=1600, n_grid=1024):
    """Schroedinger packet in one transverse coordinate, carried past the atom at constant speed."""
    x = 0.3 + 2.0 * np.arange(n_grid) / n_grid
    k = 2 * np.pi * np.fft.fftfreq(n_grid, 2.0 / n_grid)
    dz = 2 * half_path / n_steps
    hbar_v = 2 * E_cm * lbar
    psi_k = np.fft.fft(np.exp(-(x - b_soft) ** 2 / (4 * w**2)))
    psi_k = psi_k * np.exp(0.5j * k**2 * lbar * half_path)   # free waist at z = 0
    half = np.exp(-0.25j * k**2 * lbar * dz)
    for i in range(n_steps):
        z = -half_path + (i + 0.5) * dz
        psi = np.fft.ifft(half * psi_k)
        psi = psi * np.exp(-1j * potential(np.hypot(x, z)) * dz / hbar_v)
        psi_k = half * np.fft.fft(psi)
    prob = np.abs(psi_k) ** 2
    prob /= prob.sum()
    angle = k * lbar
    mean = np.sum(prob * angle)
    return mean, np.sqrt(np.sum(prob * (angle - mean) ** 2))


packet_rows = []
for factor in (0.5, 1.0, 2.0):
    w = factor * w_best
    mean, spread = packet_angles(w)
    predicted = np.hypot(lbar / (2 * w), slope_soft * w)
    packet_rows.append((w, mean, spread, predicted))
    # formula drops curvature of theta(b) and field thickness; packet drops slowing
    assert abs(mean / theta_soft - 1) < 0.06
    assert abs(spread / predicted - 1) < 0.12
assert packet_rows[1][2] < min(packet_rows[0][2], packet_rows[2][2])

# ---------- where the leading-order least spread equals the deflection ----------
# The purely repulsive ZBL model is used here; a real B-Si pair attracts at
# such distances, so the resulting b belongs to the model only.
b_limit = brentq(lambda b: deflection(b) ** 2 - lbar * abs(slope_of_deflection(b)),
                 1.0, 4.0)
theta_limit = deflection(b_limit)
decay_limit = theta_limit / abs(slope_of_deflection(b_limit))
assert b_limit > 5 * a
assert transfer(theta_limit) < 0.1
assert lam < a / 20 and lam_rel < a / 20

w_tenth = a / 10
deg = np.degrees
print(f"ion energy E = {E:.0f} eV; masses {M1:.0f} u and {M2:.0f} u")
print(f"ion momentum = {momentum:.4e} kg m/s")
print(f"ion speed = {speed:.4e} m/s")
print(f"de Broglie wavelength lambda = {lam:.5f} angstrom")
print(f"energy recovered from that wave = {E_wave:.3f} eV")
print(f"relativistic change of momentum = {p_relativistic/momentum-1:.1e}")
print(f"relative-motion wavelength = {lam_rel:.5f} angstrom")
print(f"relative-motion lambdabar = {lbar:.6f} angstrom")
print(f"centre-of-mass energy = {E_cm:.1f} eV")
print(f"Bohr radius = {bohr:.5f} angstrom")
print(f"Thomas-Fermi factor = {tf_factor:.4f}")
print(f"Z1^0.23 = {Z1**0.23:.4f}, Z2^0.23 = {Z2**0.23:.4f}")
print(f"universal (ZBL) screening length a = {a:.4f} angstrom")
print(f"Lindhard screening length = {a_lindhard:.4f} angstrom")
print(f"Firsov screening length = {a_firsov:.4f} angstrom")
print(f"ZBL screening function at r = a: {screening(a):.3f}")
print(f"frozen HF atoms, repulsion/bare at r = a: {frozen_ratio(a):.3f}")
print(f"frozen HF atoms, 1/e distance = {r_efold:.4f} angstrom")
print(f"a/lambda = {a/lam:.1f}; a/relative wavelength = {a/lam_rel:.1f}")
print(f"energy at which lambda = a: {E*(lam/a)**2:.3f} eV")
print(f"b = a: CM deflection = {deg(theta_a):.2f} deg")
print(f"b = a: Newton simulation deflection = {deg(theta_newton):.2f} deg")
print(f"maximum energy-transfer fraction = {max_fraction:.4f}")
print(f"b = a: energy transfer = {T_a:.1f} eV; Newton {T_newton:.1f} eV")
print(f"packet width a/10 = {w_tenth:.5f} angstrom")
print(f"its diffraction angle = {deg(lbar/(2*w_tenth)):.2f} deg")
print(f"b = {b_soft:.1f} angstrom: classical deflection = {theta_soft:.5f} rad")
print(f"b = {b_soft:.1f} angstrom: |dtheta/db| = {slope_soft:.4f} rad/angstrom")
print(f"b = {b_soft:.1f} angstrom: theta/|dtheta/db| = {theta_soft/slope_soft:.3f} angstrom")
print(f"best packet width = {w_best:.4f} angstrom")
print(f"least angular spread = {spread_min:.5f} rad")
print(f"deflection/least spread = {theta_soft/spread_min:.2f}")
for w, mean, spread, predicted in packet_rows:
    print(f"packet w = {w:.4f} angstrom: mean {mean:.5f} rad, "
          f"spread {spread:.5f} rad, formula {predicted:.5f} rad")
print(f"ZBL model: deflection equals leading-order least spread at b = {b_limit:.2f} angstrom")
print(f"deflection there = {theta_limit:.5f} rad")
print(f"theta/|dtheta/db| there = {decay_limit:.3f} angstrom")
print(f"energy transfer there = {transfer(theta_limit):.2e} eV")
print("checks complete")
```

It prints:

```
ion energy E = 1000 eV; masses 11 u and 28 u
ion momentum = 2.4193e-21 kg m/s
ion speed = 1.3245e+05 m/s
de Broglie wavelength lambda = 0.00274 angstrom
energy recovered from that wave = 999.997 eV
relativistic change of momentum = 2.4e-08
relative-motion wavelength = 0.00381 angstrom
relative-motion lambdabar = 0.000607 angstrom
centre-of-mass energy = 717.9 eV
Bohr radius = 0.52918 angstrom
Thomas-Fermi factor = 0.8853
Z1^0.23 = 1.4480, Z2^0.23 = 1.8349
universal (ZBL) screening length a = 0.1427 angstrom
Lindhard screening length = 0.1585 angstrom
Firsov screening length = 0.1422 angstrom
ZBL screening function at r = a: 0.416
frozen HF atoms, repulsion/bare at r = a: 0.322
frozen HF atoms, 1/e distance = 0.1238 angstrom
a/lambda = 52.1; a/relative wavelength = 37.4
energy at which lambda = a: 0.368 eV
b = a: CM deflection = 104.56 deg
b = a: Newton simulation deflection = 104.56 deg
maximum energy-transfer fraction = 0.8100
b = a: energy transfer = 506.8 eV; Newton 506.8 eV
packet width a/10 = 0.01427 angstrom
its diffraction angle = 1.22 deg
b = 1.0 angstrom: classical deflection = 0.07187 rad
b = 1.0 angstrom: |dtheta/db| = 0.2239 rad/angstrom
b = 1.0 angstrom: theta/|dtheta/db| = 0.321 angstrom
best packet width = 0.0368 angstrom
least angular spread = 0.01166 rad
deflection/least spread = 6.16
packet w = 0.0184 angstrom: mean 0.07115 rad, spread 0.01694 rad, formula 0.01700 rad
packet w = 0.0368 angstrom: mean 0.07153 rad, spread 0.01158 rad, formula 0.01166 rad
packet w = 0.0736 angstrom: mean 0.07308 rad, spread 0.01742 rad, formula 0.01700 rad
ZBL model: deflection equals leading-order least spread at b = 2.67 angstrom
deflection there = 0.00119 rad
theta/|dtheta/db| there = 0.510 angstrom
energy transfer there = 2.87e-04 eV
checks complete
```
